# Heavy-hole masses in compressively strained (001) GaAs: a numerical check

```python
"""Result under test: in compressively strained (001) GaAs the top valence band
has edge masses m_plane = 1/(g1+g2) and m_growth = 1/(g1-2*g2), in units of m0.
g1, g2, g3: Luttinger parameters; c = hbar^2/(2 m0) in eV nm^2; k in 1/nm.
exx, ezz: strain in plane and along growth; b: axial deformation potential (eV).
q: upward heavy-hole shift; D = 2q: heavy-light splitting without split-off band.
Energies are electron energies, so holes occupy the highest eigenvalues.
Material parameters other than g1, g2 are rough typical values for GaAs.
"""
import numpy as np
from scipy import constants as const

c = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
kT = const.k * 300.0 / const.e
g1, g2, g3 = 6.98, 2.06, 2.93
b, a_gap, so = -2.0, -8.5, 0.34
C11, C12 = 120.0, 55.0
Ep, gap_cold, gap_300 = 25.0, 1.52, 1.42
exx = -0.01
width = 10.0

# Spin-3/2 matrices, basis m = 3/2, 1/2, -1/2, -3/2
m = np.array([1.5, 0.5, -0.5, -1.5])
Jplus = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1).astype(complex)
J = [(Jplus + Jplus.conj().T) / 2, (Jplus - Jplus.conj().T) / 2j,
     np.diag(m).astype(complex)]
PAIRS = ((0, 1), (1, 2), (0, 2))


def strain_diag(e):
    """Strain components for a stress-free growth face."""
    return np.array([e, e, -2 * C12 / C11 * e])


def kinetic4(k):
    k = np.asarray(k, float)
    h = (g1 + 2.5 * g2) * (k @ k) * np.eye(4, dtype=complex)
    for i in range(3):
        h -= 2 * g2 * k[i]**2 * J[i] @ J[i]
    for i, j in PAIRS:
        h -= 2 * g3 * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i])
    return -c * h


def strain4(e):
    s = strain_diag(e)
    return -b * sum(s[i] * (J[i] @ J[i] - 1.25 * np.eye(4)) for i in range(3))


def bands4(k, e=exx):
    return np.linalg.eigvalsh(kinetic4(k) + strain4(e))


# p-orbital model times spin, with spin-orbit coupling
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
ORB = np.zeros((3, 3, 3), complex)
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    ORB[i, j, l], ORB[i, l, j] = -1j, 1j
LS = sum(np.kron(ORB[i], PAULI[i]) for i in range(3))


def orbital_block(k, e, remote=0.0):
    """remote: conduction-band part removed from the orbital parameters."""
    k = np.asarray(k, float)
    L = -(g1 + 4 * g2) + remote
    M = -(g1 - 2 * g2)
    N = -6 * g3 + remote
    s = strain_diag(e)
    h = c * N * np.outer(k, k)
    for i in range(3):
        h[i, i] = c * (L * k[i]**2 + M * (k @ k - k[i]**2))
        h[i, i] += 3 * b * (s[i] - s.sum() / 3)
    return h.astype(complex)


def bands6(k, e=exx, delta=so):
    h = np.kron(orbital_block(k, e), np.eye(2))
    return np.linalg.eigvalsh(h + delta / 3 * (LS - np.eye(6)))


def bands8(k, gap):
    """Conduction edge placed a distance gap above the heavy-hole edge."""
    k = np.asarray(k, float)
    h = np.zeros((4, 4), complex)
    h[1:, 1:] = orbital_block(k, exx, Ep / gap_cold)
    h[0, 0] = bands6([0, 0, 0])[-1] + gap + c * (k @ k)
    h[0, 1:] = 1j * np.sqrt(Ep * c) * k
    h[1:, 0] = h[0, 1:].conj()
    full = np.kron(h, np.eye(2))
    full[2:, 2:] += so / 3 * (LS - np.eye(6))
    return np.linalg.eigvalsh(full)


def edge_mass(bands, direction, level=-1, step=1e-3):
    d = np.asarray(direction, float)
    d = d / np.linalg.norm(d)
    drop = bands(0 * d)[level] - bands(step * d)[level]
    return c * step**2 / drop


X, Z, XY, XZ = [1, 0, 0], [0, 0, 1], [1, 1, 0], [1, 0, 1]
m_plane, m_growth = 1 / (g1 + g2), 1 / (g1 - 2 * g2)
ezz = strain_diag(exx)[2]
q = b * (exx - ezz)
D = 2 * q

# The two Hamiltonians agree when the split-off band is far away
for e in (exx, -exx):
    kv = [0.3, -0.2, 0.4]
    assert np.allclose(bands4(kv, e), bands6(kv, e, 1e4)[2:], atol=2e-5)

# Strain order, splitting and character of the top states
edge = bands4([0, 0, 0])
assert np.isclose(edge[-1] - edge[0], D, rtol=1e-10) and D > 0
vec = np.linalg.eigh(strain4(exx))[1][:, -2:]
assert np.allclose(np.abs(vec[1:3]), 0, atol=1e-12)

# Edge masses from diagonalization, with and without the split-off band
for model in (bands4, bands6):
    for direction, expected in ((X, m_plane), (XY, m_plane), (Z, m_growth),
                                (XZ, 2 / (1 / m_plane + 1 / m_growth))):
        assert np.isclose(edge_mass(model, direction), expected, rtol=1e-5)
assert round(m_plane, 2) == 0.11 and round(m_growth, 2) == 0.35
lh_plane, lh_growth = 1 / (g1 - g2), 1 / (g1 + 2 * g2)
assert np.isclose(edge_mass(bands4, X, 0), lh_plane, rtol=1e-5)
assert np.isclose(edge_mass(bands4, Z, 0), lh_growth, rtol=1e-5)

# Zero strain and tension give other top-band masses
free_x = edge_mass(lambda k: bands4(k, 0.0), X)
free_xy = edge_mass(lambda k: bands4(k, 0.0), XY)
tens_x = edge_mass(lambda k: bands4(k, -exx), X)
tens_z = edge_mass(lambda k: bands4(k, -exx), Z)
assert np.isclose(free_x, m_growth, rtol=1e-5)
assert np.isclose(tens_x, lh_plane, rtol=1e-5)
assert np.isclose(tens_z, lh_growth, rtol=1e-5)

# Leading nonparabolic term; next order is below one percent of it here
kn = 0.05
for direction, g in ((X, g2), (XY, g3)):
    d = np.array(direction) / np.linalg.norm(direction)
    hole = q - bands4(kn * d)[-1]
    deficit = c * kn**2 / m_plane - hole
    assert np.isclose(deficit, 3 * c**2 * g**2 * kn**4 / D, rtol=0.02)
assert np.isclose(q - bands4([0, 0, 0.7])[-1], c * 0.49 / m_growth, rtol=1e-9)

# Masses read from energy over k squared at thermal in-plane energy
k_th = np.sqrt(kT * m_plane / c)


def thermal_mass(bands, direction):
    return edge_mass(bands, direction, step=k_th)


# Split-off mixing of the light hole
lh_edge = (-(q + so) + np.sqrt((so - q)**2 + 8 * q**2)) / 2
edge6 = bands6([0, 0, 0])
assert np.isclose(edge6[-3], lh_edge, atol=1e-10)
assert np.isclose(edge6[-1], q, atol=1e-10)
D6 = q - lh_edge
lh6_plane = edge_mass(bands6, X, -3)
lh6_growth = edge_mass(bands6, Z, -3)
lh_ratio = (lh6_plane * np.sqrt(lh6_growth) /
            (m_plane * np.sqrt(m_growth)) * np.exp(-D6 / kT))

# Gap dependence of the masses, checked with the conduction band included
gap_shift = a_gap * strain_diag(exx).sum() - q
gap_masses = []
for gap in (gap_cold + gap_shift, gap_300 + gap_shift):
    predicted = 1 / (g1 + g2 + Ep / 2 * (1 / gap - 1 / gap_cold))
    found = edge_mass(lambda k: bands8(k, gap), X, 5)
    assert np.isclose(found, predicted, rtol=1e-4)
    assert np.isclose(edge_mass(lambda k: bands8(k, gap), Z, 5),
                      m_growth, rtol=1e-4)
    gap_masses.append(found)

# Hard-wall well: full matrix in sine functions against a second-order sum
n = np.arange(1, 31)
row, col = np.meshgrid(n, n, indexing="ij")
odd = (row + col) % 2 == 1
slope = np.where(odd, 4 * row * col /
                 (width * np.where(odd, row**2 - col**2, 1)), 0.0)
Kz, Kz2 = -1j * slope, np.diag((n * np.pi / width)**2)
hxx, hzz = kinetic4(X), kinetic4(Z)
hxz = kinetic4(XZ) - hxx - hzz


def well_top(kx):
    h = np.kron(hzz, Kz2) + kx * np.kron(hxz, Kz)
    h = h + np.kron(kx**2 * hxx + strain4(exx), np.eye(len(n)))
    return np.linalg.eigvalsh(h)[-1]


kx = 2e-3
m_well = c * kx**2 / (well_top(0.0) - well_top(kx))
E_conf = q - well_top(0.0)
even = np.arange(2, 401, 2)
p2 = (4 * even / (width * (even**2 - 1)))**2
denom = D + c * (np.pi / width)**2 * (even**2 / lh_growth - 1 / m_growth)
inv_well = g1 + g2 - 12 * g3**2 * c * np.sum(p2 / denom)
assert np.isclose(1 / m_well, inv_well, rtol=1e-3)
assert np.isclose(E_conf, c * (np.pi / width)**2 / m_growth, rtol=1e-9)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("g1", g1, "(none)", 2)
show("g2", g2, "(none)", 2)
show("g3, rough", g3, "(none)", 2)
show("hbar^2/2m0", c, "eV nm^2", 5)
show("C11, rough", C11, "GPa", 0)
show("C12, rough", C12, "GPa", 0)
show("b, rough", b, "eV", 1)
show("In-plane strain", 100 * exx, "%", 2)
show("Growth strain", 100 * ezz, "%", 3)
show("Heavy-hole shift q", 1000 * q, "meV", 2)
show("Splitting D, four bands", 1000 * D, "meV", 2)
show("g1+g2", g1 + g2, "(none)", 2)
show("g1-2g2", g1 - 2 * g2, "(none)", 2)
show("HH mass in plane, formula", m_plane, "m0")
show("HH mass growth, formula", m_growth, "m0")
show("HH mass [100], six bands", edge_mass(bands6, X), "m0")
show("HH mass [110], six bands", edge_mass(bands6, XY), "m0")
show("HH mass [001], six bands", edge_mass(bands6, Z), "m0")
show("LH mass in plane, four bands", lh_plane, "m0")
show("LH mass growth, four bands", lh_growth, "m0")
show("Zero strain, top mass [100]", free_x, "m0")
show("Zero strain, top mass [110]", free_xy, "m0")
show("1% tension, top mass in plane, four bands", tens_x, "m0")
show("1% tension, top mass growth, four bands", tens_z, "m0")
show("kT at 300 K", 1000 * kT, "meV", 2)
show("In-plane k at parabolic energy kT", k_th, "1/nm")
show("E/k^2 mass there [100], four bands", thermal_mass(bands4, X), "m0")
show("E/k^2 mass there [110], four bands", thermal_mass(bands4, XY), "m0")
show("E/k^2 mass there [100], six bands", thermal_mass(bands6, X), "m0")
show("E/k^2 mass there [110], six bands", thermal_mass(bands6, XY), "m0")
show("Spin-orbit splitting, rough", so, "eV", 2)
show("HH-LH splitting, six bands", 1000 * D6, "meV", 2)
show("LH mass in plane, six bands", lh6_plane, "m0")
show("LH mass growth, six bands", lh6_growth, "m0")
show("LH/HH population, 300 K, parabolic", 100 * lh_ratio, "%", 1)
show("Ep, rough", Ep, "eV", 1)
show("Gap deformation potential, rough", a_gap, "eV", 1)
show("Unstrained gap, cold, rough", gap_cold, "eV", 2)
show("Unstrained gap, 300 K, rough", gap_300, "eV", 2)
show("Strain change of gap to HH", 1000 * gap_shift, "meV", 1)
show("In-plane HH mass, strained gap, cold", gap_masses[0], "m0")
show("In-plane HH mass, strained gap, 300 K", gap_masses[1], "m0")
show("Well width", width, "nm", 1)
show("HH1 confinement energy", 1000 * E_conf, "meV", 2)
show("HH1 in-plane edge mass in well", m_well, "m0")
show("Well mass change from bulk", 100 * (m_well / m_plane - 1), "%", 1)
print("OK")
```

It prints:

```
g1: 6.98 (none)
g2: 2.06 (none)
g3, rough: 2.93 (none)
hbar^2/2m0: 0.03810 eV nm^2
C11, rough: 120 GPa
C12, rough: 55 GPa
b, rough: -2.0 eV
In-plane strain: -1.00 %
Growth strain: 0.917 %
Heavy-hole shift q: 38.33 meV
Splitting D, four bands: 76.67 meV
g1+g2: 9.04 (none)
g1-2g2: 2.86 (none)
HH mass in plane, formula: 0.1106 m0
HH mass growth, formula: 0.3497 m0
HH mass [100], six bands: 0.1106 m0
HH mass [110], six bands: 0.1106 m0
HH mass [001], six bands: 0.3497 m0
LH mass in plane, four bands: 0.2033 m0
LH mass growth, four bands: 0.0901 m0
Zero strain, top mass [100]: 0.3497 m0
Zero strain, top mass [110]: 0.6654 m0
1% tension, top mass in plane, four bands: 0.2033 m0
1% tension, top mass growth, four bands: 0.0901 m0
kT at 300 K: 25.85 meV
In-plane k at parabolic energy kT: 0.2740 1/nm
E/k^2 mass there [100], four bands: 0.1178 m0
E/k^2 mass there [110], four bands: 0.1257 m0
E/k^2 mass there [100], six bands: 0.1244 m0
E/k^2 mass there [110], six bands: 0.1410 m0
Spin-orbit splitting, rough: 0.34 eV
HH-LH splitting, six bands: 67.22 meV
LH mass in plane, six bands: 0.1676 m0
LH mass growth, six bands: 0.1110 m0
LH/HH population, 300 K, parabolic: 6.3 %
Ep, rough: 25.0 eV
Gap deformation potential, rough: -8.5 eV
Unstrained gap, cold, rough: 1.52 eV
Unstrained gap, 300 K, rough: 1.42 eV
Strain change of gap to HH: 53.8 meV
In-plane HH mass, strained gap, cold: 0.1142 m0
In-plane HH mass, strained gap, 300 K: 0.1075 m0
Well width: 10.0 nm
HH1 confinement energy: 10.75 meV
HH1 in-plane edge mass in well: 0.1288 m0
Well mass change from bulk: 16.5 %
OK
```
